# Why an oxide more stable than silica may still react with silicon: verification in Python

```python
"""Stability of an oxide MO_y in contact with silicon.

Result under test: the contact is stable in a closed system if and only if
    W = g_silica - r*g_oxide - r*a - b > 0,    r = 2/y,
g_silica, g_oxide : formation free energies per formula unit (eV)
a : largest silicide binding per metal atom (zero if none binds)
b : largest silicate binding per SiO2 unit, from MO_y + SiO2 (zero if none)
W is also the width of the allowed window of the O2 chemical potential.
A phase is (name, (n_M, n_Si, n_O), free energy). Elements have energy zero.
"""
import numpy as np
from scipy.optimize import linprog
from scipy import constants as const

rng = np.random.default_rng(7)
ELEMENTS = [("M", (1, 0, 0), 0.0), ("Si", (0, 1, 0), 0.0),
            ("O2", (0, 0, 2), 0.0)]


def equilibrium(phases, composition, mu_o2=None):
    """Lowest free energy over all mixtures; oxygen is open if mu_o2 is given."""
    comp = np.array([p[1] for p in phases], float).T
    cost = np.array([p[2] for p in phases], float)
    target = np.array(composition, float)
    if mu_o2 is not None:
        cost = cost - mu_o2 * comp[2] / 2
        comp, target = comp[:2], target[:2]
    res = linprog(cost, A_eq=comp, b_eq=target, bounds=(0, None),
                  method="highs")
    assert res.status == 0, res.message
    amounts = {p[0]: x for p, x in zip(phases, res.x) if x > 1e-6}
    return res.fun, amounts


def oxygen_window(phases, oxide):
    """Range of mu_O2 where oxide and Si coexist and no phase is favoured."""
    comp = np.array([p[1] for p in phases], float)
    energy = np.array([p[2] for p in phases], float)
    edges = []
    for sign in (1, -1):
        res = linprog([0, 2 * sign], A_ub=comp[:, [0, 2]], b_ub=energy,
                      A_eq=[[oxide[1][0], oxide[1][2]]], b_eq=[oxide[2]],
                      bounds=[(None, None)] * 2, method="highs")
        if res.status == 2:
            return None
        assert res.status == 0, res.message
        edges.append(sign * res.fun)
    return edges


# Test 1: pair theorem for arbitrary extra phases, against full minimization.
pair_counts = {True: 0, False: 0}
for trial in range(300):
    y = rng.choice([1.0, 1.5, 2.0, 2.5])
    g_ox = -y * rng.uniform(4.0, 5.5)
    phases = ELEMENTS + [("oxide", (1, 0, y), g_ox)]
    while len(phases) < 10:
        n = rng.integers(0, 4, 3)
        if n[0] + n[2] == 0:
            continue
        excess = n[0] - n[2] / y
        if abs(excess) < 1e-9:
            shift = rng.uniform(-0.05, 1.0)
        elif excess > 0:
            shift = -excess * rng.uniform(0, 2)
        else:
            shift = -excess * rng.uniform(0, 4)
        phases.append((f"X{len(phases)}", tuple(n), n[2] / y * g_ox + shift))
    rich, poor, on_line = [], [], []
    for _, n, energy in phases:
        excess = n[0] - n[2] / y
        h = energy - n[2] / y * g_ox
        if abs(excess) < 1e-9:
            on_line.append(h)
        elif excess > 0:
            rich.append(h / excess)
        else:
            poor.append(-h / excess)
    decisive = min(rich) + min(poor)
    worst_line = min(on_line)
    if abs(decisive) < 1e-3 or -1e-3 < worst_line < -1e-12:
        continue  # too close to marginal for the solver tolerance
    predicted = bool(decisive > 0 and worst_line > -1e-12)
    lowest, _ = equilibrium(phases, (1, rng.uniform(0.2, 5), y))
    assert predicted == bool(lowest > g_ox - 1e-6)
    pair_counts[predicted] += 1
assert min(pair_counts.values()) > 20

# Test 2: W against the window, the balanced reaction and the minimization.
w_counts = {True: 0, False: 0}
for trial in range(200):
    y = rng.choice([1.0, 1.5, 2.0, 2.5])
    r = 2 / y
    g_si = -8.0
    g_ox = (g_si - rng.uniform(0.05, 3.0)) / r
    oxide = ("oxide", (1, 0, y), g_ox)
    silicides = [ELEMENTS[0]]
    for m, n in ((2, 1), (1, 1), (1, 2)):
        silicides.append((f"M{m}Si{n}", (m, n, 0), -m * rng.uniform(-0.3, 1.2)))
    silicates = [("SiO2", (0, 1, 2), g_si)]
    for p, q in ((1, 1), (2, 1), (1, 2)):
        energy = p * g_ox + q * g_si - q * rng.uniform(-0.3, 0.7)
        silicates.append((f"silicate{p}{q}", (p, q, p * y + 2 * q), energy))
    a = max(-s[2] / s[1][0] for s in silicides)
    b = max((s[1][0] * g_ox + s[1][1] * g_si - s[2]) / s[1][1]
            for s in silicates)
    W = g_si - r * g_ox - r * a - b
    if abs(W) < 1e-3:
        continue
    phases = ELEMENTS + [oxide] + silicides[1:] + silicates
    window = oxygen_window(phases, oxide)
    if W > 0:
        assert window is not None
        assert abs(window[0] - r * (g_ox + a)) < 1e-6
        assert abs(window[1] - (g_si - b)) < 1e-6
    else:
        assert window is None
    reaction_costs = []
    for sd in silicides:
        for st in silicates:
            q = st[1][1]
            matrix = np.array([oxide[1], (0, 1, 0), -np.array(sd[1])], float).T
            x_ox, x_si, x_sd = np.linalg.solve(matrix, np.array(st[1]) / q)
            assert min(x_ox, x_si, x_sd) > 0
            reaction_costs.append(st[2] / q + x_sd * sd[2] - x_ox * g_ox)
    assert abs(min(reaction_costs) - W) < 1e-9
    lowest, _ = equilibrium(phases, (1, 4, y))
    assert bool(lowest > g_ox - 1e-6) == bool(W > 0)
    w_counts[bool(W > 0)] += 1
assert min(w_counts.values()) > 20


def dioxide_system(g_ox, g_si, a, b):
    return ELEMENTS + [("MO2", (1, 0, 2), g_ox), ("SiO2", (0, 1, 2), g_si),
                       ("MSi2", (1, 2, 0), -a),
                       ("MSiO4", (1, 1, 4), g_ox + g_si - b)]


# Test 3: energy released per MO2 in excess silicon.
for trial in range(200):
    D, a, b = rng.uniform(0, 3), rng.uniform(0, 2), rng.uniform(0, 0.8)
    lowest, _ = equilibrium(dioxide_system(-8.0 - D, -8.0, a, b), (1, 5, 2))
    expected = min(0, D - a, (D - a - b) / 2)
    assert abs(lowest + 8.0 + D - expected) < 1e-6


def reaction_energy(phases, reactants, products):
    table = {p[0]: (np.array(p[1]), p[2]) for p in phases}
    balance = (sum(c * table[k][0] for k, c in products.items())
               - sum(c * table[k][0] for k, c in reactants.items()))
    assert np.all(balance == 0)
    return (sum(c * table[k][1] for k, c in products.items())
            - sum(c * table[k][1] for k, c in reactants.items()))


def show(amounts):
    return " + ".join(f"{x:.2f} {k}" for k, x in amounts.items())


# Worked example: round model parameters, free energies at temperature T.
T = 1000.0
g_si = -8.0
models = {"P": (-9.0, 1.5, 0.2), "Q": (-9.5, 1.3, 0.4), "R": (-10.5, 1.3, 0.4)}
print(f"random phase sets, pair theorem: {pair_counts[True]} stable, "
      f"{pair_counts[False]} unstable")
print(f"random phase sets, W criterion: {w_counts[True]} stable, "
      f"{w_counts[False]} unstable")
print(f"temperature: {T:.0f} K")
print(f"g(SiO2): {g_si:.2f} eV per formula unit")
kj_per_ev = const.e * const.N_A / 1000
results = {}
for name, (g_ox, a, b) in models.items():
    system = dioxide_system(g_ox, g_si, a, b)
    costs = [
        reaction_energy(system, {"MO2": 1, "Si": 1}, {"M": 1, "SiO2": 1}),
        reaction_energy(system, {"MO2": 1, "Si": 3}, {"MSi2": 1, "SiO2": 1}),
        reaction_energy(system, {"MO2": 2, "Si": 1}, {"M": 1, "MSiO4": 1}),
        reaction_energy(system, {"MO2": 2, "Si": 3}, {"MSi2": 1, "MSiO4": 1})]
    further = reaction_energy(system, {"MSiO4": 1, "Si": 3},
                              {"MSi2": 1, "SiO2": 2})
    W = g_si - g_ox - a - b
    assert abs(costs[3] - W) < 1e-9
    assert abs(further - (g_si - g_ox - a + b)) < 1e-9
    lowest, amounts = equilibrium(system, (1, 5, 2))
    results[name] = (costs, further, amounts)
    print(f"{name}: g(MO2) {g_ox:.2f}, a {a:.2f}, b {b:.2f} eV")
    print(f"{name}: cost of M + SiO2: {costs[0]:.2f} eV")
    print(f"{name}: cost of MSi2 + SiO2: {costs[1]:.2f} eV")
    print(f"{name}: cost of M + MSiO4: {costs[2]:.2f} eV")
    print(f"{name}: cost of MSi2 + MSiO4 (= W): {costs[3]:.2f} eV"
          f" = {costs[3] * kj_per_ev:.1f} kJ/mol")
    print(f"{name}: cost of MSiO4 + 3 Si -> MSi2 + 2 SiO2: {further:.2f} eV")
    print(f"{name}: 1 MO2 + 5 Si becomes {show(amounts)}")
    print(f"{name}: energy change per MO2: {round(lowest - g_ox, 6) + 0.0:.2f} eV")

assert all(results[k][0][0] > 0 for k in models)
assert results["P"][0][1] < 0 and set(results["P"][2]) == {"MSi2", "SiO2", "Si"}
assert min(results["Q"][0][:3]) > 0 > results["Q"][0][3]
assert set(results["Q"][2]) == {"MSi2", "MSiO4", "Si"}
assert min(results["R"][0]) > 0 and set(results["R"][2]) == {"MO2", "Si"}

# Oxygen window of R, and what forms just outside it.
system = dioxide_system(models["R"][0], g_si, *models["R"][1:])
low, high = oxygen_window(system, system[3])
kT = const.k * T / const.e
print(f"k_B T: {kT:.5f} eV")
for label, mu in (("lower", low), ("upper", high)):
    print(f"R: {label} edge of mu_O2: {mu:.2f} eV, "
          f"log10(p/p_standard) {mu / (kT * np.log(10)):.1f}")
print(f"R: width of window: {high - low:.2f} eV")
expected_sets = [("0.05 eV below window", low - 0.05, {"MSi2", "Si"}),
                 ("middle of window", (low + high) / 2, {"MO2", "Si"}),
                 ("0.05 eV above window", high + 0.05, {"MSiO4", "Si"})]
for label, mu, expected in expected_sets:
    _, amounts = equilibrium(system, (1, 3, 0), mu_o2=mu)
    assert set(amounts) == expected
    print(f"R: open oxygen, {label}, M:Si = 1:3: {show(amounts)}")

# A silica interlayer between R and silicon.
lowest, amounts = equilibrium(system, (1, 6, 4))
change = lowest - models["R"][0] - g_si
assert set(amounts) == {"MSiO4", "Si"}
assert abs(change + models["R"][2]) < 1e-6
print(f"R: 1 MO2 + 1 SiO2 + 5 Si becomes {show(amounts)}")
print(f"R: energy change with silica interlayer: {change:.2f} eV")
print("done: every assertion held")
```

Output:

```
random phase sets, pair theorem: 141 stable, 159 unstable
random phase sets, W criterion: 115 stable, 85 unstable
temperature: 1000 K
g(SiO2): -8.00 eV per formula unit
P: g(MO2) -9.00, a 1.50, b 0.20 eV
P: cost of M + SiO2: 1.00 eV
P: cost of MSi2 + SiO2: -0.50 eV
P: cost of M + MSiO4: 0.80 eV
P: cost of MSi2 + MSiO4 (= W): -0.70 eV = -67.5 kJ/mol
P: cost of MSiO4 + 3 Si -> MSi2 + 2 SiO2: -0.30 eV
P: 1 MO2 + 5 Si becomes 2.00 Si + 1.00 SiO2 + 1.00 MSi2
P: energy change per MO2: -0.50 eV
Q: g(MO2) -9.50, a 1.30, b 0.40 eV
Q: cost of M + SiO2: 1.50 eV
Q: cost of MSi2 + SiO2: 0.20 eV
Q: cost of M + MSiO4: 1.10 eV
Q: cost of MSi2 + MSiO4 (= W): -0.20 eV = -19.3 kJ/mol
Q: cost of MSiO4 + 3 Si -> MSi2 + 2 SiO2: 0.60 eV
Q: 1 MO2 + 5 Si becomes 3.50 Si + 0.50 MSi2 + 0.50 MSiO4
Q: energy change per MO2: -0.10 eV
R: g(MO2) -10.50, a 1.30, b 0.40 eV
R: cost of M + SiO2: 2.50 eV
R: cost of MSi2 + SiO2: 1.20 eV
R: cost of M + MSiO4: 2.10 eV
R: cost of MSi2 + MSiO4 (= W): 0.80 eV = 77.2 kJ/mol
R: cost of MSiO4 + 3 Si -> MSi2 + 2 SiO2: 1.60 eV
R: 1 MO2 + 5 Si becomes 5.00 Si + 1.00 MO2
R: energy change per MO2: 0.00 eV
k_B T: 0.08617 eV
R: lower edge of mu_O2: -9.20 eV, log10(p/p_standard) -46.4
R: upper edge of mu_O2: -8.40 eV, log10(p/p_standard) -42.3
R: width of window: 0.80 eV
R: open oxygen, 0.05 eV below window, M:Si = 1:3: 1.00 Si + 1.00 MSi2
R: open oxygen, middle of window, M:Si = 1:3: 3.00 Si + 1.00 MO2
R: open oxygen, 0.05 eV above window, M:Si = 1:3: 2.00 Si + 1.00 MSiO4
R: 1 MO2 + 1 SiO2 + 5 Si becomes 5.00 Si + 1.00 MSiO4
R: energy change with silica interlayer: -0.40 eV
done: every assertion held
```
